# The CO2 Fermi Resonance: Removing a Second-Order Pole and Diagonalizing the Dyad: verification in Python

```python
"""Fermi resonance of CO2: second-order perturbation theory and its cure.

Result under test: the second-order energies of the stretch state (1,0,0) and
the bend overtone (0,2,0; l=0) contain +W^2/gap and -W^2/gap, where
gap = w1 - 2*w2 and W = f122/(2*sqrt(2)). Removing these terms leaves levels
A and B; the matrix [[A, W], [W, B]] then gives the finite dyad.

w1, w2, w3: harmonic energies of symmetric stretch, bend, antisymmetric stretch
f111, f122, ...: derivatives of V in dimensionless normal coordinates
x: symmetric oxygen displacement; h, z: carbon displacement across/along axis
The force field is computed with B3LYP/6-311G*. Rotation-vibration coupling
and force constants beyond fourth order are left out. The quartic polynomial
has no lower bound, so the "full quartic" levels are those of the well around
equilibrium, found in a finite oscillator basis.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"  # must precede the numerical imports
from math import comb, sqrt
import numpy as np
from scipy import constants as const
from pyscf import dft, gto, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
AMU = const.atomic_mass / const.m_e
WAVENUMBER = const.e / (const.h * const.c) / 100.0  # cm^-1 per eV
MASS_C, MASS_O = 12.0 * AMU, 15.99491462 * AMU      # carbon-12, oxygen-16

# ---------- density-functional energies and quartic polynomial ----------
r_start = 1.162 / BOHR
step = np.array([0.05, 0.15, 0.08])                 # x, h, z in bohr
COARSE = {"C": (30, 110), "O": (30, 110)}           # radial, angular points
FINE = {"C": (50, 302), "O": (50, 302)}
density = None
corrections = []


def dft_energy(point, fully_converged=False):
    """Energy in hartree; point holds x, h, z in units of their steps.

    The normal route converges the density on the coarse grid, evaluates the
    energy once on the fine grid and adds the second-order orbital correction.
    The fully converged route iterates on the fine grid.
    """
    global density
    x, h, z = np.array(point) * step
    r = r_start + x
    mol = gto.M(atom=[["O", (0, 0, -r)], ["C", (h, 0, z)], ["O", (0, 0, r)]],
                basis="6-311g*", unit="Bohr", verbose=0)
    mf = dft.RKS(mol)
    mf.xc = "b3lyp"
    mf.grids.atom_grid = FINE if fully_converged else COARSE
    mf.conv_tol = 1e-8 if fully_converged else 1e-7
    energy = mf.kernel(dm0=density)
    assert mf.converged
    dm = mf.make_rdm1()
    density = np.array(dm)
    if fully_converged:
        return energy
    fine_grid = dft.gen_grid.Grids(mol)
    fine_grid.atom_grid = FINE
    fine_grid.build()
    mf.grids = fine_grid
    potential = mf.get_veff(mol, dm)
    energy = mf.energy_tot(dm, vhf=potential)
    fock = np.asarray(mf.get_hcore()) + np.asarray(potential)
    filled = mf.mo_occ > 0
    mixing = mf.mo_coeff[:, ~filled].T @ fock @ mf.mo_coeff[:, filled]
    spacing = mf.mo_energy[~filled][:, None] - mf.mo_energy[filled][None, :]
    correction = -2 * np.sum(mixing**2 / spacing)
    corrections.append(correction)
    return energy + correction


points = [(0, 0, 0), (1, 0, 0), (2, 0, 0), (-1, 0, 0), (-2, 0, 0),
          (0, 1, 0), (0, 2, 0), (0, 0, 1), (0, 0, 2), (1, 1, 0),
          (-1, 1, 0), (1, 0, 1), (-1, 0, 1), (0, 1, 1)]
# A triple (i,j,k) denotes x^i * h^(2j) * z^(2k).
powers = [(0, 0, 0), (1, 0, 0), (2, 0, 0), (3, 0, 0), (4, 0, 0),
          (0, 1, 0), (0, 2, 0), (0, 0, 1), (0, 0, 2), (1, 1, 0),
          (2, 1, 0), (1, 0, 1), (2, 0, 1), (0, 1, 1)]


def monomials(point):
    x, h, z = point
    return np.array([float(x)**i * float(h)**(2*j) * float(z)**(2*k)
                     for i, j, k in powers])


energies = np.array([dft_energy(p) for p in points])
largest_correction = np.max(np.abs(corrections))
assert largest_correction < 5e-5
relative = energies - energies[0]
fit = np.linalg.solve(np.array([monomials(p) for p in points]), relative)
probe = (-0.5, 1.5, 0.5)
probe_rise = dft_energy(probe, fully_converged=True) - energies[0]
probe_error = monomials(probe) @ fit - probe_rise
assert abs(probe_error) < 0.02 * abs(probe_rise)

raw = {p: c / (step[0]**p[0] * step[1]**(2*p[1]) * step[2]**(2*p[2]))
       for p, c in zip(powers, fit)}
shift = 0.0
for _ in range(20):
    slope = sum(i * raw[(i, 0, 0)] * shift**(i-1) for i in range(1, 5))
    curve = sum(i*(i-1) * raw[(i, 0, 0)] * shift**(i-2) for i in range(2, 5))
    shift -= slope / curve
assert abs(shift) * BOHR < 0.02
coef = {(i, j, k): sum(comb(m, i) * raw[(m, j, k)] * shift**(m-i)
                       for m in range(i, 5) if (m, j, k) in raw)
        for i, j, k in powers}

# ---------- harmonic energies and dimensionless force constants ----------
mu1 = 2 * MASS_O
mu2 = 2 * MASS_O * MASS_C / (2 * MASS_O + MASS_C)
w_au = np.sqrt([2*coef[(2, 0, 0)]/mu1, 2*coef[(0, 1, 0)]/mu2,
                2*coef[(0, 0, 1)]/mu2])
length = 1 / np.sqrt(np.array([mu1, mu2, mu2]) * w_au)

# Normal modes from all nine Cartesian coordinates, ordered O, C, O.
stretch = np.zeros(9)
stretch[[2, 8]] = [-0.5, 0.5]
hessian = 2 * coef[(2, 0, 0)] * np.outer(stretch, stretch)
for axis, key in [(0, (0, 1, 0)), (1, (0, 1, 0)), (2, (0, 0, 1))]:
    vector = np.zeros(9)
    vector[[axis, 3 + axis, 6 + axis]] = [-0.5, 1.0, -0.5]
    hessian += 2 * coef[key] * np.outer(vector, vector)
root_mass = np.sqrt(np.repeat([MASS_O, MASS_C, MASS_O], 3))
squares = np.linalg.eigvalsh(hessian / np.outer(root_mass, root_mass))
assert np.allclose(np.sqrt(squares[-4:]),
                   np.sort([w_au[0], w_au[1], w_au[1], w_au[2]]), rtol=1e-8)

definitions = {"111": (6, (3, 0, 0)), "122": (2, (1, 1, 0)),
               "133": (2, (1, 0, 1)), "1111": (24, (4, 0, 0)),
               "2222": (24, (0, 2, 0)), "3333": (24, (0, 0, 2)),
               "1122": (4, (2, 1, 0)), "1133": (4, (2, 0, 1)),
               "2233": (4, (0, 1, 1))}
field = {name: HARTREE * factor * coef[p] * length[0]**p[0]
         * length[1]**(2*p[1]) * length[2]**(2*p[2])
         for name, (factor, p) in definitions.items()}
field.update({"w1": HARTREE*w_au[0], "w2": HARTREE*w_au[1],
              "w3": HARTREE*w_au[2]})


# ---------- closed formulas ----------
def two_state_block(f):
    w1, w2, w3 = f["w1"], f["w2"], f["w3"]
    a, c, d = f["111"], f["122"], f["133"]
    level_a = (w1 + f["1111"]/8 + f["1122"]/4 + f["1133"]/8
               - 5*a*a/(24*w1) - a*(2*c+d)/(8*w1) - c*c/(8*(2*w2+w1))
               - d*d/16 * (1/(2*w3+w1) + 1/(2*w3-w1)))
    level_b = (2*w2 + f["2222"]/2 + f["1122"]/4 + f["2233"]/4
               - c*(a+4*c+d)/(4*w1) - 3*c*c/(8*(2*w2+w1)))
    coupling = c / (2*sqrt(2))
    return np.array([[level_a, coupling], [coupling, level_b]])


def plain_second_order(f):
    block = two_state_block(f)
    push = block[0, 1]**2 / (f["w1"] - 2*f["w2"])
    return np.array([block[0, 0] + push, block[1, 1] - push])


# ---------- explicit oscillator matrices ----------
def oscillator(size):
    upper = np.diag(np.sqrt(np.arange(1, size) / 2), 1)
    return upper + upper.T


def radial_square(size):
    """rho^2 between l=0 bend states with 0, 2, 4, ... quanta."""
    upper = np.diag(np.arange(1.0, size), 1)
    return np.diag(2.0*np.arange(size) + 1) + upper + upper.T


def matrices(f, sizes=(10, 7, 4)):
    n1, n2, n3 = sizes
    q1, rho2, q3 = oscillator(n1+4), radial_square(n2+2), oscillator(2*n3+4)
    power = np.linalg.matrix_power

    def term(i, j, k):
        first = power(q1, i)[:n1, :n1]
        second = power(rho2, j)[:n2, :n2]
        third = power(q3, 2*k)[:2*n3:2, :2*n3:2]
        return np.kron(np.kron(first, second), third)

    v1, n, m = np.indices(sizes)
    h0 = (f["w1"]*(v1+0.5) + f["w2"]*(2*n+1) + f["w3"]*(2*m+0.5)).ravel()
    cubic = (f["111"]/6*term(3, 0, 0) + f["122"]/2*term(1, 1, 0)
             + f["133"]/2*term(1, 0, 1))
    quartic = (f["1111"]/24*term(4, 0, 0) + f["2222"]/24*term(0, 2, 0)
               + f["3333"]/24*term(0, 0, 2) + f["1122"]/4*term(2, 1, 0)
               + f["1133"]/4*term(2, 0, 1) + f["2233"]/4*term(0, 1, 1))
    return h0, cubic, quartic


STRETCH, OVERTONE = 7*4, 4  # positions in the default product basis


def summed_levels(f, remove_resonance):
    h0, cubic, quartic = matrices(f)

    def energy(state, partner=None):
        use = np.abs(cubic[:, state]) > 1e-14
        use[state] = False
        if partner is not None and remove_resonance:
            use[partner] = False
        second = np.sum(cubic[use, state]**2 / (h0[state] - h0[use]))
        return h0[state] + quartic[state, state] + second

    ground = energy(0)
    return np.array([energy(STRETCH, OVERTONE) - ground,
                     energy(OVERTONE, STRETCH) - ground])


def full_dyad(f, sizes=(10, 7, 4)):
    h0, cubic, quartic = matrices(f, sizes)
    values = np.linalg.eigvalsh(np.diag(h0) + cubic + quartic)
    return values[1:3] - values[0]


# The bend matrix elements in an independent Cartesian product basis.
q_squared = np.linalg.matrix_power(oscillator(12), 2)[:9, :9]
cart = np.kron(q_squared, np.eye(9)) + np.kron(np.eye(9), q_squared)
states = np.zeros((81, 2))
states[0, 0] = 1
states[[2, 18], 1] = 1 / sqrt(2)
rho_big = radial_square(6)
assert np.allclose(states.T @ cart @ states, rho_big[:2, :2])
assert np.allclose(states.T @ cart @ cart @ states,
                   (rho_big @ rho_big)[:2, :2])

block = two_state_block(field)
coupling = block[0, 1]
plain = plain_second_order(field)
assert np.isclose(matrices(field)[1][STRETCH, OVERTONE], coupling, atol=1e-12)
assert np.allclose(summed_levels(field, True), np.diag(block), atol=1e-10)
assert np.allclose(summed_levels(field, False), plain, rtol=1e-9, atol=1e-10)
dyad, vectors = np.linalg.eigh(block)
center = np.trace(block) / 2
half = sqrt(((block[0, 0]-block[1, 1])/2)**2 + coupling**2)
assert np.allclose(dyad, [center-half, center+half])


# ---------- pole, its removal, and error of the two-state block ----------
def tuned(gap):
    return {**field, "w1": 2*field["w2"] + gap}


for tiny in (1e-6, -1e-6):
    residues = tiny * summed_levels(tuned(tiny), False)
    assert np.allclose(residues, [coupling**2, -coupling**2], rtol=0.02)
    assert np.allclose(summed_levels(tuned(tiny), True),
                       np.diag(two_state_block(tuned(0.0))), atol=1e-5)

near = tuned(0.001)
near_full = full_dyad(near)
near_block_error = np.max(np.abs(np.linalg.eigvalsh(two_state_block(near))
                                 - near_full))
near_plain_error = np.max(np.abs(np.sort(plain_second_order(near))
                                 - near_full))
assert near_plain_error > 5 * near_block_error


def splitting_error(scale):
    f = tuned(0.0)
    for name in definitions:
        f[name] *= scale**(len(name)-2)
    approximate = np.linalg.eigvalsh(two_state_block(f))
    return abs(np.diff(full_dyad(f))[0] - np.diff(approximate)[0])


error_ratio = splitting_error(0.04) / splitting_error(0.02)
assert 7 < error_ratio < 9  # third-order error: halving gives nearly eight
full = full_dyad(field)
larger = full_dyad(field, (12, 8, 5))
basis_change = np.max(np.abs(full-larger))
assert basis_change < 5e-5
assert np.max(np.abs(dyad-larger)) < 0.003

quoted = np.array([1285.0, 1388.0]) / WAVENUMBER  # dyad named in the question
assert np.all(np.abs(dyad/quoted - 1) < 0.05)

# ---------- worked example ----------
print("Level of theory: B3LYP/6-311G*, carbon-12 and oxygen-16")
print(f"Equilibrium C-O bond: {(r_start+shift)*BOHR:.5f} angstrom")
print(f"Largest orbital correction: {largest_correction*HARTREE:.2e} eV")
print(f"Energy rise at fit test point: {probe_rise*HARTREE:.6f} eV")
print(f"Fit error at that point: {probe_error*HARTREE:.6f} eV")
for name in ("w1", "w2", "w3"):
    print(f"Harmonic energy {name}: {field[name]:.6f} eV")
for name in definitions:
    print(f"Force constant f{name}: {field[name]:.6f} eV")
gap = field["w1"] - 2*field["w2"]
print(f"Harmonic gap w1-2*w2: {gap:.6f} eV")
print(f"Coupling W: {coupling:.6f} eV")
print(f"Resonant second-order shift W^2/gap: {coupling**2/gap:.6f} eV")
print(f"Plain second order, stretch: {plain[0]:.6f} eV")
print(f"Plain second order, bend overtone: {plain[1]:.6f} eV")
print(f"Deperturbed stretch A: {block[0, 0]:.6f} eV")
print(f"Deperturbed bend overtone B: {block[1, 1]:.6f} eV")
print(f"Deperturbed gap A-B: {block[0, 0]-block[1, 1]:.6f} eV")
for i, name in enumerate(("lower", "upper")):
    print(f"Two-state {name} level: {dyad[i]:.6f} eV"
          f" = {dyad[i]*WAVENUMBER:.1f} cm^-1")
    print(f"Stretch weight in {name} level: {vectors[0, i]**2:.4f}")
    print(f"Full quartic {name} level: {larger[i]:.6f} eV")
    print(f"Quoted {name} level: {quoted[i]:.6f} eV"
          f" = {quoted[i]*WAVENUMBER:.0f} cm^-1")
    print(f"Two-state minus quoted, {name}: {dyad[i]-quoted[i]:.6f} eV")
print(f"Two-state splitting: {dyad[1]-dyad[0]:.6f} eV")
print(f"Half quoted splitting: {(quoted[1]-quoted[0])/2:.6f} eV")
print(f"Full-diagonalization basis change: {basis_change:.2e} eV")
for test_gap in (0.01, 0.001, 0.0001):
    trial = tuned(test_gap)
    p = plain_second_order(trial)
    e = np.linalg.eigvalsh(two_state_block(trial))
    print(f"Gap {test_gap:.4f} eV: plain stretch, overtone"
          f" {p[0]:.6f}, {p[1]:.6f} eV")
    print(f"Gap {test_gap:.4f} eV: two-state levels {e[0]:.6f}, {e[1]:.6f} eV")
print(f"At gap 0.001 eV, largest plain error: {near_plain_error:.6f} eV")
print(f"At gap 0.001 eV, largest block error: {near_block_error:.6f} eV")
print(f"Splitting-error ratio on halving scale: {error_ratio:.3f} (no unit)")
print("every check passed")
```

It prints:

```
Level of theory: B3LYP/6-311G*, carbon-12 and oxygen-16
Equilibrium C-O bond: 1.16043 angstrom
Largest orbital correction: 6.76e-06 eV
Energy rise at fit test point: 0.152220 eV
Fit error at that point: -0.000145 eV
Harmonic energy w1: 0.170537 eV
Harmonic energy w2: 0.082657 eV
Harmonic energy w3: 0.302003 eV
Force constant f111: -0.033294 eV
Force constant f122: 0.019813 eV
Force constant f133: -0.063500 eV
Force constant f1111: 0.005176 eV
Force constant f2222: 0.009406 eV
Force constant f3333: 0.019938 eV
Force constant f1122: -0.005785 eV
Force constant f1133: 0.009985 eV
Force constant f2233: -0.014027 eV
Harmonic gap w1-2*w2: 0.005223 eV
Coupling W: 0.007005 eV
Resonant second-order shift W^2/gap: 0.009396 eV
Plain second order, stretch: 0.177392 eV
Plain second order, bend overtone: 0.155740 eV
Deperturbed stretch A: 0.167996 eV
Deperturbed bend overtone B: 0.165136 eV
Deperturbed gap A-B: 0.002861 eV
Two-state lower level: 0.159416 eV = 1285.8 cm^-1
Stretch weight in lower level: 0.4000
Full quartic lower level: 0.159554 eV
Quoted lower level: 0.159320 eV = 1285 cm^-1
Two-state minus quoted, lower: 0.000097 eV
Two-state upper level: 0.173715 eV = 1401.1 cm^-1
Stretch weight in upper level: 0.6000
Full quartic upper level: 0.173459 eV
Quoted upper level: 0.172090 eV = 1388 cm^-1
Two-state minus quoted, upper: 0.001625 eV
Two-state splitting: 0.014299 eV
Half quoted splitting: 0.006385 eV
Full-diagonalization basis change: 5.40e-10 eV
Gap 0.0100 eV: plain stretch, overtone 0.177731, 0.160221 eV
Gap 0.0100 eV: two-state levels 0.160984, 0.176968 eV
Gap 0.0010 eV: plain stretch, overtone 0.212796, 0.116073 eV
Gap 0.0010 eV: two-state levels 0.157394, 0.171475 eV
Gap 0.0001 eV: plain stretch, overtone 0.653513, -0.325553 eV
Gap 0.0001 eV: two-state levels 0.156879, 0.171081 eV
At gap 0.001 eV, largest plain error: 0.041612 eV
At gap 0.001 eV, largest block error: 0.000292 eV
Splitting-error ratio on halving scale: 8.001 (no unit)
every check passed
```
